# False Subgap States from the Distributed Resistance of a Trap-Free Channel

## 1. One resistor and one capacitor

Take a thin-film transistor with source and drain tied together and grounded. A small ac voltage $v_g$ is applied to the gate. The film has no gap states, so any charge answering the gate consists of band electrons, which must enter through the contacts and cross a resistive channel.

In the crudest picture the whole channel is one capacitance $C$ fed through one resistance $R$, with $C$ per unit gate area and $R$ in Ω cm². With time factor $e^{+j\omega t}$ the admittance per area is

$$Y=\frac{1}{R+1/(j\omega C)}=\frac{j\omega C}{1+j\omega RC}=\frac{\omega^2RC^2+j\omega C}{1+(\omega RC)^2}.$$

A meter in parallel mode writes $Y=G_p+j\omega C_p$, so

$$C_p=\frac{C}{1+(\omega RC)^2},\qquad \frac{G_p}{\omega}=\frac{\omega RC^2}{1+(\omega RC)^2}.$$

The capacitance falls with frequency and the loss $G_p/\omega$ has a peak $C/2$ at $\omega RC=1$. The capacitance of a trap level with response time $RC$ has the same frequency shape, before the insulator and the free electrons connected to it are included. Here the delay is the time needed to bring electrons in from the contacts.

This picture leaves open what $C$ and $R$ are, since both charge and resistance are spread along the channel.

## 2. The capacitance of a small piece of channel

Let $x$ run from $-L/2$ to $L/2$ between the contacts. The film thickness is $t$, the electron density $n$, and $Q=qnt$ is the magnitude of the free sheet charge. I take $n$ uniform through the thickness, the electrons nondegenerate, and the channel long enough for the vertical electrostatics to be local (the gradual-channel approximation).

Let $\phi$ be the electrostatic potential in the film and $V$ the electron quasi-Fermi potential, meaning that the quasi-Fermi energy is $-qV$. With $V_t=kT/q$, Boltzmann statistics give

$$Q=Q_r\,e^{(\phi-V)/V_t},$$

where $Q_r$ is a constant. The gate insulator, of capacitance $c_i$ per area, obeys

$$V_G-\phi=\frac{Q}{c_i}+\text{constant}.$$

Fixed donor charge and the gate work function enter the constant alone. Eliminating $\phi$ gives

$$V_G-V=\frac{Q}{c_i}+V_t\ln\frac{Q}{Q_r}+\text{constant}.$$

Thus $Q$ depends on the difference $V_G-V$. Differentiation gives

$$\frac1c\equiv\frac{d(V_G-V)}{dQ}=\frac1{c_i}+\frac{V_t}{Q},\qquad c=\frac{c_ic_s}{c_i+c_s},\qquad c_s=\frac{Q}{V_t}.$$

The insulator is in series with the free-electron capacitance $c_s$. For $Q/c_i\gg V_t$, $c$ tends to $c_i$; for $Q/c_i\ll V_t$, it tends to $Q/V_t$.

## 3. Motion along the channel

The conventional current per unit width, positive towards $+x$, has a drift and a diffusion part:

$$J=-\mu Q\frac{\partial\phi}{\partial x}+\mu V_t\frac{\partial Q}{\partial x}.$$

The Boltzmann relation gives $V_t\,\partial_xQ=Q(\partial_x\phi-\partial_xV)$. Inserting this cancels the drift term and leaves

$$J=-\sigma\frac{\partial V}{\partial x},\qquad \sigma=\mu Q,$$

where $\sigma$ is the sheet conductance. Alternatively, since the gate is an equipotential, $\partial_x\phi=-\partial_xQ/c_i$, and

$$J=\mu\left(\frac{Q}{c_i}+V_t\right)\frac{\partial Q}{\partial x}.$$

The mobile charge is $-Q$, so charge conservation reads $\partial_t(-Q)+\partial_xJ=0$, or

$$\frac{\partial Q}{\partial t}=\frac{\partial}{\partial x}\left[\mu\left(\frac{Q}{c_i}+V_t\right)\frac{\partial Q}{\partial x}\right].$$

Charge therefore spreads with a diffusivity

$$B=\mu\left(\frac{Q}{c_i}+V_t\right)=\frac{\sigma}{c}.$$

The equality follows from multiplying $1/c$ by $\sigma=\mu Q$. The first term is mutual repulsion screened by the gate, and the second is ordinary diffusion.

## 4. The distributed admittance

Without dc current, $Q$, $c$ and $\sigma$ are uniform at the bias point. Let $v(x)$ be the ac part of $V$ and put $w=v_g-v$. Then $\delta Q=cw$. The linearized conservation law is $j\omega cw=Bc\,w''$, because the variation of $B$ multiplies a zero dc gradient. Hence

$$w''=\kappa^2w,\qquad \kappa^2=\frac{j\omega}{B}=\frac{j\omega c}{\sigma}.$$

Ideal grounded contacts impose $v=0$, that is $w=v_g$, at both ends. The symmetric solution is

$$w=v_g\frac{\cosh\kappa x}{\cosh(\kappa L/2)}.$$

The gate carries charge opposite to that of the electrons, so its ac charge per area is $+cw$. Its average over the channel is

$$\frac{c}{L}\int_{-L/2}^{L/2}w\,dx=c\,v_g\frac{2\sinh(\kappa L/2)}{\kappa L\cosh(\kappa L/2)}.$$

Multiplication by $j\omega$ and division by $v_g$ give

$$\boxed{Y=j\omega c\,\frac{\tanh z}{z},\qquad z^2=j\omega\tau,\qquad \tau=\frac{L^2}{4B}=\frac{cL^2}{4\sigma}}$$

with $z=\kappa L/2$. At low density $B\to\mu V_t$, and the delay tends to the diffusion time

$$\tau_D=\frac{L^2}{4\mu V_t}.$$

At constant mobility, lowering the gate bias further does not lengthen the delay beyond $\tau_D$: the resistance rises, but the capacitance falls in proportion.

If one contact is left open, no current flows at that end and $w'=0$ there. This is the condition at the middle of the symmetric channel. The device then acts as half of a channel of length $2L$, and $\tau$ becomes four times larger.

## 5. Capacitance and loss

To separate the parts, write $z=a(1+j)$ with $a=\sqrt{\omega\tau/2}$, and let $s=2a=\sqrt{2\omega\tau}$. Then

$$\tanh(a+ja)=\frac{\sinh s+j\sin s}{\cosh s+\cos s},\qquad \frac1z=\frac{1-j}{s}.$$

The product of the numerators is

$$(\sinh s+j\sin s)(1-j)=(\sinh s+\sin s)-j(\sinh s-\sin s).$$

Since $Y/(j\omega c)=C_p/c-jG_p/(\omega c)$,

$$\frac{C_p}{c}=\frac{\sinh s+\sin s}{s(\cosh s+\cos s)},\qquad
\frac{G_p}{\omega c}=\frac{\sinh s-\sin s}{s(\cosh s+\cos s)}.$$

**Low frequency.** Dividing the series of $\sinh z$ by that of $\cosh z$ gives

$$\frac{\tanh z}{z}=1+\left(\frac16-\frac12\right)z^2+\left(\frac1{120}-\frac1{24}+\frac16\right)z^4+\dots=1-\frac{z^2}{3}+\frac{2z^4}{15}+\dots$$

With $z^2=j\omega\tau$ and $z^4=-(\omega\tau)^2$,

$$\frac{C_p}{c}\simeq1-\frac{2}{15}(\omega\tau)^2,\qquad \frac{G_p}{\omega c}\simeq\frac{\omega\tau}{3}.$$

A single resistor chosen to match this loss has $RC=\tau/3$. It predicts a capacitance deficit $(\omega\tau)^2/9$, smaller than the true $2(\omega\tau)^2/15$. One resistor cannot reproduce both leading terms.

**High frequency.** For $s\gg1$ both ratios tend to $1/s$. The real part of $\kappa$ is $\sqrt{\omega/(2B)}$, so the signal penetrates a distance $\ell=\sqrt{2B/\omega}$ from each contact. Since $s=L/\ell$, the capacitance tends to $c\ell/L$. It falls as $\omega^{-1/2}$, more slowly than the $\omega^{-2}$ of the single resistor.

**Loss peak.** Numerical maximization gives $G_p/(\omega c)=0.417$ at $\omega\tau=2.54$. The peak is lower than the value $1/2$ for the single $RC$ element.

The resemblance to traps can be made precise. The product

$$\cosh z=\prod_{k=1}^{\infty}\left(1+\frac{z^2}{b_k^2}\right),\qquad b_k=\frac{(2k-1)\pi}{2},$$

has the logarithmic derivative $\tanh z=\sum_k2z/(z^2+b_k^2)$. Therefore

$$\frac{\tanh z}{z}=\sum_{k=1}^{\infty}\frac{a_k}{1+j\omega\tau_k},\qquad a_k=\frac{8}{\pi^2(2k-1)^2},\qquad \tau_k=\frac{4\tau}{\pi^2(2k-1)^2}.$$

The line is a sum of relaxations with positive weights, as a set of trap levels would be. Taking the real part gives $C_p/c=\sum_ka_k/(1+\omega^2\tau_k^2)$, which is positive and decreases steadily with frequency.

## 6. What the lumped analysis reports

The low-high method assumes a laterally uniform film. Traps respond fully at the low frequency and not at all at the high one. Beneath the insulator it places an inner capacitance $c_{\rm in}$, equal to $c_s+c_t$ at low frequency and to $c_s$ at high frequency. Solving $C=c_ic_{\rm in}/(c_i+c_{\rm in})$ for $c_{\rm in}$ gives $c_iC/(c_i-C)$.

A trap density $D$ per volume and per eV contributes $c_t=qDt$, because moving the Fermi level by 1 eV corresponds to 1 V. The method therefore reports

$$D=\frac1{qt}\left[\frac{c_iC_{\rm lo}}{c_i-C_{\rm lo}}-\frac{c_iC_{\rm hi}}{c_i-C_{\rm hi}}\right].$$

Apply this to the trap-free line. If the low frequency is quasi-static, $C_{\rm lo}=c$ and the first term is $c_s$. Let $r=c_s/c_i$ and $C_{\rm hi}=c(1-\delta)$. Since $c=c_ir/(1+r)$,

$$\frac{c_iC_{\rm hi}}{c_i-C_{\rm hi}}=c_i\frac{r(1-\delta)}{1+r-r(1-\delta)}=c_s\frac{1-\delta}{1+r\delta}.$$

Subtracting from $c_s$ and using $c_s/(qt)=n/V_t$,

$$D_{\rm false}=\frac{n}{V_t}\,\frac{(1+r)\delta}{1+r\delta}.$$

Numerically $V_t$ in volts equals $kT$ in eV, so the prefactor is $n/kT$ per eV. As $0<\delta<1$ at any nonzero frequency,

$$0<D_{\rm false}<\frac{n}{kT}.$$

At the upper limit the high-frequency signal no longer reaches most of the channel, and the analysis declares nearly all the free-electron capacitance to be traps.

This ceiling has a misleading energy dependence. With $n=N_ce^{-(E_c-E_F)/kT}$, where $N_c$ is the effective band density,

$$\frac{n}{kT}=\frac{N_c}{kT}\,e^{-(E_c-E_F)/kT}.$$

It looks like an exponential tail below the conduction band, of width $kT$. The energy axis itself is sound: from $V_G-\phi=Q/c_i+$ constant one has $d\phi/dV_G=1-c/c_i$, so integrating $1-C_{\rm lo}/c_i$ over gate voltage yields the correct potential change.

At the onset, $\delta\simeq2(\omega\tau)^2/15$. If $r\delta\ll1$ as well, then with $\tau=\tau_D/(1+r)$

$$\frac{D_{\rm false}}{n/kT}\simeq(1+r)\frac{2(\omega\tau)^2}{15}=\frac{2}{15}\frac{(\omega\tau_D)^2}{1+r}.$$

At fixed density and mobility the error grows as $\omega^2L^4$.

## 7. Numbers for a long oxide channel

The regime is that of amorphous In-Ga-Zn-O on silicon dioxide. The rough parameters are $\mu=10$ cm²/Vs, film 20 nm, oxide 100 nm with relative permittivity 3.9, effective mass $0.34\,m_0$, $L=100$ µm and 300 K. They give $c_i=34.5$ nF/cm², $kT=25.85$ meV and $N_c=4.98\times10^{18}$ cm⁻³.

Take $n=10^{16}$ cm⁻³. Then $Q/c_i=0.0928$ V and

$$r=\frac{0.0928}{0.02585}=3.59,\qquad B=10(0.0928+0.0259)=1.19\ \text{cm}^2/\text{s},$$

$$\tau=\frac{(10^{-2}\ \text{cm})^2}{4B}=21.1\ \mu\text{s}.$$

At 100 kHz, $\omega\tau=13.2$ and the penetration length is 19 µm, a fifth of the channel. The line formula gives $C_p=5.17$ and $G_p/\omega=5.28$ nF/cm². I also integrated the nonlinear equation of section 3 in time, with 160 cells, a 0.5 mV gate sine and 200 steps per period. The first harmonic of the gate charge in the twelfth period gives 5.17 and 5.28 nF/cm².

The lumped inversion uses 100 Hz and 100 kHz, where $C/c_i$ is 0.7821 and 0.1496:

$$D_{\rm false}=\frac{c_i}{qt}\left(\frac{0.7821}{0.2179}-\frac{0.1496}{0.8504}\right)=3.68\times10^{17}\ \text{cm}^{-3}\text{eV}^{-1}.$$

The ceiling is $3.87\times10^{17}$ in the same unit. Repeating the calculation at other gate biases gives:

| $n$ (cm⁻³) | $E_c-E_F$ (eV) | $C_{\rm lo}/c_i$ | $C_{\rm hi}/c_i$ | $D_{\rm false}$ (cm⁻³eV⁻¹) |
|---|---|---|---|---|
| $1\times10^{15}$ | 0.220 | 0.264 | 0.028 | $3.56\times10^{16}$ |
| $3\times10^{15}$ | 0.192 | 0.518 | 0.068 | $1.08\times10^{17}$ |
| $1\times10^{16}$ | 0.161 | 0.782 | 0.150 | $3.68\times10^{17}$ |
| $3\times10^{16}$ | 0.132 | 0.915 | 0.307 | $1.11\times10^{18}$ |

Integrating $1-C_{\rm lo}/c_i$ between the first and last rows gives an energy span of 87.9 meV. Dividing by the logarithm of the density ratio, $\ln(1.113\times10^{18}/3.557\times10^{16})=3.44$, gives a tail width of 25.5 meV. It is slightly below $kT$ because the false density rises from 92% to 96% of its ceiling across the table. A width near $kT$ requires this nearness to the ceiling: over the same densities a 30 µm channel gives 36 meV, and the 100 µm channel read at 10 kHz gives 35 meV.

The loss peak at $n=10^{16}$ cm⁻³ lies at $2.54/(2\pi\tau)=19$ kHz. It moves up with gate bias as $\tau$ shortens, without any change of a capture rate.

How low must the high frequency be? With $\tau_D=96.7$ µs and a quasi-static low reading, solving the full expression numerically at $n=10^{16}$ cm⁻³ gives $D_{\rm false}=10^{16}$ cm⁻³eV⁻¹ at 1.57 kHz. The onset law gives 1.55 kHz. Since frequency enters through $\omega\tau$, this limit scales as $L^{-2}$ when the other parameters are fixed.

## 8. Adding real traps

A line with genuine traps shows how to tell the two apart. Let $u=\delta\phi-v$ be the ac shift of the band relative to the electron quasi-Fermi level. Traps of capacitance $c_t$ approach equilibrium with response time $\tau_t$:

$$\tau_t\frac{d\,\delta Q_t}{dt}=c_tu-\delta Q_t\quad\Rightarrow\quad \delta Q_t=\frac{c_t}{1+j\omega\tau_t}u.$$

The free part is $\delta Q=c_su$. Their sum equals $c_i(v_g-\delta\phi)=c_i(w-u)$. Eliminating $u$ gives

$$\delta Q+\delta Q_t=c(\omega)w,\qquad c(\omega)=\frac{c_ic_{\rm in}}{c_i+c_{\rm in}},\qquad c_{\rm in}=c_s+\frac{c_t}{1+j\omega\tau_t}.$$

Trapped charge does not carry current along $x$, so $\sigma$ stays $\mu Q$ with free charge alone. The admittance keeps its form with $c$ replaced by $c(\omega)$. As $L\to0$, $\tanh z/z\to1$ and $Y\to j\omega c(\omega)$: the trap dispersion survives while the line dispersion vanishes.

For an example, put $10^{17}$ cm⁻³eV⁻¹ of traps with $\tau_t=100$ µs into the film, keep $n=10^{16}$ cm⁻³, and invert the same two frequencies. A finite-difference solution of the line, with free and trapped charge as separate unknowns, gives:

| $L$ (µm) | Extracted $D$ (cm⁻³eV⁻¹) |
|---|---|
| 10 | $1.04\times10^{17}$ |
| 30 | $2.76\times10^{17}$ |
| 100 | $4.67\times10^{17}$ |

The short channel returns the true density within 4%. Its excess is comparable with the trap-free error of $4.1\times10^{15}$ cm⁻³eV⁻¹ found at 100 µm and 1 kHz, which has the same $\omega L^2$. In the longest channel the high-frequency term is nearly lost, and the result lies only 4% below the sum of the trap density and $n/kT$.

A length comparison at equal $n$ is therefore a useful test, provided that $\tau_t$ lies well between the values of $1/\omega$ at the two frequencies and that contacts and overlap are under control. An extracted density that stops changing as $L$ shrinks is consistent with local states; one that falls towards zero points to the line.

## 9. The model beside a real transistor

The thicknesses and mobility are roughly typical of In-Ga-Zn-O transistors, but 100 µm is a long test channel; display transistors are often nearer 10 µm or below. The false densities reach a size, roughly $10^{17}$ to $10^{18}$ cm⁻³eV⁻¹, that could be taken for real tail states in this material. Real films do contain such states, and their mobility generally depends on density. Reducing the mobility to a third at $n=10^{16}$ cm⁻³ raises the false density by 2%, to $3.76\times10^{17}$ cm⁻³eV⁻¹. The change is small because the result is already near its ceiling; at lower frequency it would be larger.

Electrode overlap can change the result strongly. Leave 5 µm per side in the data, with the full insulator capacitance assumed under the electrodes. Dividing by the channel area alone adds $0.1c_i$ to both readings and gives $7.70\times10^{17}$ cm⁻³eV⁻¹, about twice the reference; at $n=3\times10^{16}$ cm⁻³ the low reading then exceeds $c_i$ and the inversion fails. Dividing by the whole gated area gives $4.05\times10^{17}$, 10% above the reference and still above the ceiling. The ceiling $n/kT$ thus requires overlap to be subtracted.

Vertical screening also matters. Integrating Poisson's equation across the film, with a rough permittivity of 10, lowers $c_s$ by 8% at $n=10^{16}$ and by 19% at $3\times10^{16}$ cm⁻³. At the lower density $D_{\rm false}$ becomes $3.37\times10^{17}$ cm⁻³eV⁻¹. Across the densities of section 7 the false tail widens from 25.5 to about 29 meV, since $c_s$ is lowered most at high density. Heating to 350 K at fixed $n$ and mobility gives $3.13\times10^{17}$, mainly through the factor $1/kT$.

A gate sine of 50 mV peak, treated with the nonlinear equation at 100 kHz and the static charge relation at low frequency, lowers the result by 3%. Contacts of 100 Ω cm each, added in series, change it by less than 0.1%, being small beside the channel resistance $L/\sigma=3\times10^{5}$ Ω cm. Poorer contacts matter most in short channels: $10^{4}$ Ω cm each raises the trap-free result at 10 µm from $4.1\times10^{15}$ to $2.8\times10^{16}$ cm⁻³eV⁻¹. Degeneracy shifts the effective $kT$ by 0.2% at the highest density. The confinement energy of 2.8 meV is small beside $kT$, although ideal hard-wall subbands would lower the effective $N_c$ by about 18% and the $E_c-E_F$ column by 5 meV, leaving $D_{\rm false}$ at given $n$ unchanged. The oxide field due to the free charge at $n=3\times10^{16}$ cm⁻³, 0.028 MV/cm, is far below the rough breakdown scale of 10 MV/cm.
